# Electronic friction on slow ions and the order of its limits: verification in Python

```python
"""Electronic friction on a slow ion from the force autocorrelation.

Result under test: for independent electrons scattered by the ion's screened
potential V(r), gamma = S(0)/(2 kT) = n k_F sigma_tr, provided the system
radius R goes to infinity before the frequency goes to zero. In a finite
sphere the friction felt by a velocity pulse v*exp(-t^2/tau^2) is close to a
function of tau/T_R, T_R = 2R/v_F, if temperature smooths the level shells.
It vanishes for tau -> infinity at fixed R if the ion's displacement, of
order v*tau, stays small enough for linear response.
Symbols: S = spectrum of the symmetrized force correlation, n = electron
density, k_F = Fermi wave number, sigma_tr = transport cross-section,
delta_l = phase shifts, lam = Yukawa screening constant.
Rydberg units: hbar = 1, electron mass = 1/2, e^2 = 2, energy = k^2.
"""
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import simpson
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn, erf

A0 = sc.physical_constants["Bohr radius"][0]
RY_EV = sc.physical_constants["Rydberg constant times hc in eV"][0]
NM = 1e-9 / A0                              # one nm in Bohr radii
FS = 1e-15 * RY_EV * sc.e / sc.hbar         # one fs in hbar/Ry
CHARGE = 1.0
L = np.arange(11)


def potential(r, lam):
    return -2 * CHARGE * np.exp(-lam * r) / r


def potential_slope(r, lam):
    return 2 * CHARGE * np.exp(-lam * r) * (1 / r**2 + lam / r)


def radial_waves(k, lam, rmax=18.0, h=0.02):
    """Phase shifts [l, k] and energy-normalized radial waves [r, l, k]."""
    k = np.atleast_1d(np.asarray(k, float))[None, :]
    l = L[:, None]
    energy = k**2
    count = int(round(rmax / h))
    r = h * np.arange(count + 1)
    coef = [np.ones((len(L), k.shape[1]))]
    for n in range(1, 14):                  # power series at the nucleus
        s = -energy * coef[n - 2] if n >= 2 else 0.0
        for m in range(n):
            s = s - 2 * CHARGE * (-lam)**m / math.factorial(m) * coef[n - 1 - m]
        coef.append(s / (n * (n + 2 * l + 1)))
    u = np.zeros((count + 1, len(L), k.shape[1]))
    start = 11
    for i in range(1, start + 1):
        u[i] = r[i]**(l + 1.0) * sum(c * r[i]**n for n, c in enumerate(coef))

    def numerov_term(i):
        return h*h/12 * (l*(l + 1)/r[i]**2 + potential(r[i], lam) - energy)

    before, here = numerov_term(start - 1), numerov_term(start)
    for i in range(start, count):
        after = numerov_term(i + 1)
        u[i + 1] = ((2 + 10*here)*u[i] - (1 - before)*u[i - 1]) / (1 - after)
        before, here = here, after
    ia, ib = count - 60, count
    xa, xb = k * r[ia], k * r[ib]
    ja, jb = xa * spherical_jn(l, xa), xb * spherical_jn(l, xb)
    ya, yb = xa * spherical_yn(l, xa), xb * spherical_yn(l, xb)
    delta = np.arctan((u[ia]*jb - u[ib]*ja) / (u[ia]*yb - u[ib]*ya))
    delta[0] = np.mod(delta[0], np.pi)
    ga = ja*np.cos(delta) - ya*np.sin(delta)
    gb = jb*np.cos(delta) - yb*np.sin(delta)
    amplitude = (u[ia]*ga + u[ib]*gb) / (ga**2 + gb**2)
    return delta, r, u / amplitude / np.sqrt(np.pi * k)


def channel_friction(k, delta):
    """Friction of each pair (l, l+1), unit hbar/a0^2."""
    return (4*np.asarray(k)**2/(3*np.pi) * (L[:-1, None] + 1)
            * np.sin(delta[:-1] - delta[1:])**2)


def transport_section(k, delta):
    return (4*np.pi/np.asarray(k)**2
            * ((L[:-1, None] + 1)*np.sin(delta[:-1] - delta[1:])**2).sum(0))


def friedel_charge(k, lam):
    delta = radial_waves(k, lam)[0][:, 0]
    return 2/np.pi * np.sum((2*L + 1)*delta)


def screening(k):
    return brentq(lambda q: friedel_charge(k, q) - CHARGE, 0.7, 2.5, xtol=1e-8)


def fermi(e, mu, kT):
    return 1 / (1 + np.exp((e - mu) / kT))


# ---- the electron gas and its friction
mass_density, atomic_mass, valence = 7.3, 115.0, 3     # rough indium, g/cm3, u
atom_density = mass_density * 1e3 / (atomic_mass * sc.atomic_mass)   # 1/m^3
n = valence * atom_density * A0**3
rs = (3 / (4*np.pi*n))**(1/3)
kF = (3*np.pi**2*n)**(1/3)
EF = kF**2
lam = screening(kF)
delta_F, r_wave, u_F = radial_waves(kF, lam)
gamma = channel_friction(kF, delta_F).sum()
sigma = transport_section(kF, delta_F)[0]

# force matrix elements: direct quadrature against the phase-shift form
matrix_error = 0.0
for l in range(3):
    integrand = np.zeros_like(r_wave)
    integrand[1:] = (u_F[1:, l, 0] * u_F[1:, l + 1, 0]
                     * potential_slope(r_wave[1:], lam))
    direct = simpson(integrand, x=r_wave)
    formula = kF/np.pi * np.sin(delta_F[l, 0] - delta_F[l + 1, 0])
    matrix_error = max(matrix_error, abs(direct/formula - 1))
assert matrix_error < 2e-3

# ---- many-electron force correlation in Fock space against the pair sum
rng = np.random.default_rng(4)
level = np.array([-0.7, -0.1, 0.3, 0.9])
one_body = rng.normal(size=(4, 4))
one_body = one_body + one_body.T
lower, parity = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.])
annihilate = []
for i in range(4):
    op = np.eye(1)
    for j in range(4):
        op = np.kron(op, parity if j < i else lower if j == i else np.eye(2))
    annihilate.append(op)
many_E = np.diag(sum(level[i]*annihilate[i].T @ annihilate[i] for i in range(4)))
many_F = sum(one_body[i, j]*annihilate[i].T @ annihilate[j]
             for i in range(4) for j in range(4))
prob = np.exp(-many_E / 0.4)
prob /= prob.sum()
many_F = many_F - np.eye(16) * (prob @ np.diag(many_F))
occ = fermi(level, 0.0, 0.4)
for t in (0.0, 0.8, 3.1):
    full = np.sum(prob[:, None] * many_F**2
                  * np.exp(1j*t*(many_E[:, None] - many_E[None, :])))
    pairs = np.sum(one_body**2 * occ[:, None] * (1 - occ[None, :])
                   * np.exp(1j*t*(level[:, None] - level[None, :])))
    assert abs(full - pairs) < 1e-10 * abs(one_body**2).sum()


# ---- finite spheres: levels and force elements by diagonalization
def sphere(R, lmax=5, half_width=0.5, step=0.06):
    count = int(round(R / step))
    h = R / count
    r = h * np.arange(1, count)
    energies, waves = [], []
    for l in range(lmax + 1):
        diagonal = 2/h**2 + l*(l + 1)/r**2 + potential(r, lam)
        e, w = eigh_tridiagonal(diagonal, -np.ones(count - 2)/h**2, select="v",
                                select_range=(EF - half_width, EF + half_width))
        energies.append(e)
        waves.append(w)                     # unit vectors: sum of squares = 1
    slope = potential_slope(r, lam)[:, None]
    force = [waves[l].T @ (slope*waves[l + 1]) for l in range(lmax)]
    return energies, force


def pulse_friction(box, tau, kT, from_noise=False):
    """Dissipated work of the pulse divided by the integral of velocity^2."""
    energies, force = box
    total = 0.0
    for l, M in enumerate(force):
        ei, ej = energies[l][:, None], energies[l + 1][None, :]
        fi, fj = fermi(ei, EF, kT), fermi(ej, EF, kT)
        gap = ej - ei
        if from_noise:
            weight = (fi*(1 - fj) + fj*(1 - fi)) / (2*kT)
        else:
            weight = (fi - fj) / gap
        window = tau/np.sqrt(2*np.pi) * np.exp(-(gap*tau)**2/2)
        total += 4*np.pi*(l + 1)/3 * np.sum(M**2 * weight * window)
    return total


kT_test = 0.03
x_th = np.linspace(-14, 14, 281)
w_th = 1 / (4*np.cosh(x_th/2)**2)
w_th /= w_th.sum()
k_th = np.sqrt(EF + kT_test*x_th)
delta_th = radial_waves(k_th, lam)[0]
channels_th = channel_friction(k_th, delta_th)
gamma_test = (channels_th.sum(0) * w_th).sum()


def size_factor(y, shift):
    p = np.arange(-60, 61)[:, None, None]
    return (np.sqrt(2*np.pi) * y
            * np.exp(-2*np.pi**2*y**2*(p + 0.5 + shift/np.pi)**2).sum(0))


def size_factor_returns(y, shift):
    m = np.arange(1, 40)[:, None, None]
    return 1 + 2*((-1.0)**m*np.cos(2*m*shift)*np.exp(-m**2/(2*y**2))).sum(0)


shift_th = delta_th[:-1] - delta_th[1:]
for y in (0.2, 0.6, 1.5):
    assert np.allclose(size_factor(y, shift_th),
                       size_factor_returns(y, shift_th), atol=1e-9)


def predicted_friction(R, tau):
    y = (tau * k_th / R)[None, :]
    return ((channels_th*size_factor(y, shift_th)).sum(0) * w_th).sum()


radii_nm = (4, 8, 16)
taus_fs = (2, 4, 8, 16, 32, 64, 512)
boxes = {R: sphere(R*NM) for R in radii_nm}
table = {(R, t): pulse_friction(boxes[R], t*FS, kT_test)/gamma_test
         for R in radii_nm for t in taus_fs}
theory = {(R, t): predicted_friction(R*NM, t*FS)/gamma_test
          for R in radii_nm for t in taus_fs}
assert abs(table[16, 2] - 1) < 0.015 and abs(table[16, 4] - 1) < 0.01
assert all(table[R, 512] < 1e-3 for R in radii_nm)
# asymptotic levels carry relative errors of order 1/(kR)
size_error = max(abs(table[16, t] - theory[16, t]) for t in taus_fs)
assert size_error < 0.04

# noise over 2kT against dissipation, with the finite-duration correction
tau_noise = 4*FS
noise_ratio = (pulse_friction(boxes[16], tau_noise, kT_test, True)
               / pulse_friction(boxes[16], tau_noise, kT_test))
noise_expected = 1 + 1/(12*(kT_test*tau_noise)**2)
assert abs(noise_ratio - noise_expected) < 4e-3

# smallest s-p gap at the Fermi level
e_s, e_p = boxes[16][0][0], boxes[16][0][1]
near = e_s[np.argmin(abs(e_s - EF))]
gap_box = np.min(abs(e_p - near))
gap_formula = 2*kF*abs(np.pi/2 - (delta_F[0, 0] - delta_F[1, 0]))/(16*NM)
assert abs(gap_box/gap_formula - 1) < 0.06

# ---- real-time propagation of a velocity pulse in a small sphere
energies, force = sphere(60.0, lmax=1)
e_all = np.concatenate(energies)
ns = len(energies[0])
F = np.zeros((len(e_all), len(e_all)))
F[:ns, ns:] = force[0] / np.sqrt(3)         # m = 0 angular factor
F = F + F.T
tau_p, speed, dt = 12.0, 1e-3, 0.05


def displacement(t):
    return speed*tau_p*np.sqrt(np.pi)/2*erf(t/tau_p)


t_end = 5*tau_p
_, first = np.linalg.eigh(np.diag(e_all) - displacement(-t_end)*F)
e_last, last = np.linalg.eigh(np.diag(e_all) - displacement(t_end)*F)
f_val, f_vec = np.linalg.eigh(F)
half_step = np.exp(-0.5j*dt*e_all)[:, None]
state = first.astype(complex)
for i in range(int(round(2*t_end/dt))):
    x_mid = displacement(-t_end + (i + 0.5)*dt)
    state = f_vec.T @ (half_step*state)
    state = half_step*(f_vec @ (np.exp(1j*dt*x_mid*f_val)[:, None]*state))
occupied = fermi(np.sort(e_all), EF, kT_test)
jump = abs(last.T @ state)**2
work_direct = np.sum(jump*(e_last[:, None] - e_last[None, :])*occupied[None, :])
gap = e_all[None, :] - e_all[:, None]
f_all = fermi(e_all, EF, kT_test)
safe = np.where(gap == 0, 1.0, gap)
ratio = (f_all[:, None] - f_all[None, :]) / safe
work_formula = (speed**2*np.pi*tau_p**2/2
                * np.sum(F**2*ratio*np.exp(-(gap*tau_p)**2/2)))
assert abs(work_direct/work_formula - 1) < 0.01


# ---- kinetic drag: displaced Fermi sphere seen from the ion
def kinetic_drag(q):
    """Drag in Ry/a0 for q = electron mass * ion speed / hbar."""
    node, weight = np.polynomial.legendre.leggauss(48)
    k = kF + q*node
    section = transport_section(k, radial_waves(k, lam)[0])
    edge = (kF**2 - k**2 - q**2) / (2*k*q)
    return q*np.sum(weight*k**4*section*(1 - edge**2)) / (2*np.pi**2)


assert abs(kinetic_drag(0.004)/(0.008*gamma) - 1) < 1e-3

# ---- worked example and neglected effects
ion_eV = 500.0
v_SI = np.sqrt(2*ion_eV*sc.e/sc.m_p)
q_ion = sc.m_e*v_SI*A0/sc.hbar
to_eV_nm = RY_EV*NM
stopping = gamma*2*q_ion*to_eV_nm
stopping_v = kinetic_drag(q_ion)*to_eV_nm
damping_fs = sc.m_p*A0**2/(gamma*sc.hbar)*1e15
vF_SI = sc.hbar*kF/(A0*sc.m_e)
transfer_eV = 2*sc.m_e*v_SI*(vF_SI + v_SI)/sc.e

# ZBL universal nuclear stopping, proton on indium
Z2, m1 = 49, sc.m_p/sc.atomic_mass
z_sum = 1 + Z2**0.23
reduced = 32.53*atomic_mass*ion_eV*1e-3/(Z2*(m1 + atomic_mass)*z_sum)
s_red = np.log(1 + 1.1383*reduced)/(2*(reduced + 0.01321*reduced**0.21226
                                       + 0.19593*np.sqrt(reduced)))
nuclear = (8.462e-15*Z2*m1/((m1 + atomic_mass)*z_sum)*s_red
           * atom_density*1e-6*1e-7)        # eV cm2 * cm^-3 -> eV/nm

kT_room = sc.k*300/sc.e/RY_EV
k_room = np.sqrt(EF + kT_room*x_th)
gamma_room = (channel_friction(k_room, radial_waves(k_room, lam)[0]).sum(0)
              * w_th).sum()


def friction_at_density(factor):
    k = kF*factor**(1/3)
    return channel_friction(k, radial_waves(k, screening(k))[0]).sum()


lam_TF = np.sqrt(4*kF/np.pi)
gamma_TF = channel_friction(kF, radial_waves(kF, lam_TF)[0]).sum()

print(f"Inputs (rough): {mass_density} g/cm3, {atomic_mass:.0f} u, {valence} electrons/atom")
print(f"Electron density: {n/A0**3*1e-27:.1f} nm^-3")
print(f"Density parameter r_s: {rs:.3f} a0")
print(f"Fermi wave number: {kF:.4f} 1/a0")
print(f"Fermi energy: {EF*RY_EV:.2f} eV")
print(f"Fermi speed: {vF_SI:.3e} m/s")
print(f"Friedel screening constant: {lam:.4f} 1/a0")
print("Phase shifts l=0..3: " + " ".join(f"{d:.4f}" for d in delta_F[:4, 0]) + " rad")
print("Friction shares of pairs l=0,1,2: " + " ".join(
    f"{c:.4f}" for c in channel_friction(kF, delta_F)[:3, 0]/gamma))
print(f"Transport cross-section: {sigma:.3f} a0^2")
print(f"Friction gamma: {gamma:.4f} hbar/a0^2 = {gamma*sc.hbar/A0**2:.3e} kg/s")
print(f"n k_F sigma_tr: {n*kF*sigma:.4f} hbar/a0^2")
print(f"Largest matrix-element error, l=0..2: {matrix_error:.1e} (relative)")
print(f"Test electron temperature: kT = {kT_test*RY_EV:.3f} eV")
print(f"Bulk friction at test temperature: {gamma_test:.4f} hbar/a0^2")
print("Sphere friction/bulk: diagonalization (size formula), R = 4, 8, 16 nm")
for t in taus_fs:
    print(f" tau {t:3d} fs: " + "  ".join(
        f"{table[R, t]:.4f} ({theory[R, t]:.4f})" for R in radii_nm))
print("Round-trip times, R = 4, 8, 16 nm: " + " ".join(
    f"{2*R*1e-9/vF_SI*1e15:.2f}" for R in radii_nm) + " fs")
print(f"Largest size-formula deviation at 16 nm, listed tau: {size_error:.4f} of bulk")
print(f"Noise/(2kT) over dissipation, 16 nm, 4 fs: {noise_ratio:.4f}")
print(f"Expected with finite-duration correction: {noise_expected:.4f}")
print(f"s-p gap at 16 nm, diagonalization: {gap_box*RY_EV*1e3:.2f} meV")
print(f"s-p gap at 16 nm, phase shifts: {gap_formula*RY_EV*1e3:.2f} meV")
print(f"Pulse work, propagation/linear response: {work_direct/work_formula:.5f}")
print(f"Proton energy: {ion_eV:.0f} eV")
print(f"Proton speed: {v_SI:.3e} m/s")
print(f"Proton speed / Fermi speed: {v_SI/vF_SI:.3f}")
print(f"Electronic stopping gamma*v: {stopping:.2f} eV/nm")
print(f"Velocity damping time M/gamma: {damping_fs:.1f} fs")
print(f"Stopping with finite-speed kinetics: {stopping_v:.2f} eV/nm")
print(f"ZBL nuclear stopping: {nuclear:.2f} eV/nm")
print(f"Friction change at 300 K, fixed chemical potential: {100*(gamma_room/gamma - 1):.4f} %")
print(f"Friction change, density -30 %: {100*(friction_at_density(0.7)/gamma - 1):.1f} %")
print(f"Friction change, density +30 %: {100*(friction_at_density(1.3)/gamma - 1):.1f} %")
print(f"Thomas-Fermi screening constant: {lam_TF:.4f} 1/a0")
print(f"Friction change, Thomas-Fermi screening: {100*(gamma_TF/gamma - 1):.1f} %")
print(f"Maximum binary energy transfer, electron at Fermi speed: {transfer_eV:.2f} eV")
print(f"Round-trip time, R = 1 nm: {2e-9/vF_SI*1e15:.2f} fs")
print(f"Proton time over 0.3 nm: {0.3e-9/v_SI*1e15:.2f} fs")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Inputs (rough): 7.3 g/cm3, 115 u, 3 electrons/atom
Electron density: 114.7 nm^-3
Density parameter r_s: 2.413 a0
Fermi wave number: 0.7954 1/a0
Fermi energy: 8.61 eV
Fermi speed: 1.740e+06 m/s
Friedel screening constant: 1.1877 1/a0
Phase shifts l=0..3: 1.0323 0.1259 0.0228 0.0048 rad
Friction shares of pairs l=0,1,2: 0.9654 0.0330 0.0015
Transport cross-section: 12.754 a0^2
Friction gamma: 0.1724 hbar/a0^2 = 6.492e-15 kg/s
n k_F sigma_tr: 0.1724 hbar/a0^2
Largest matrix-element error, l=0..2: 3.7e-08 (relative)
Test electron temperature: kT = 0.408 eV
Bulk friction at test temperature: 0.1721 hbar/a0^2
Sphere friction/bulk: diagonalization (size formula), R = 4, 8, 16 nm
 tau   2 fs: 1.0072 (1.0269)  1.0003 (1.0000)  1.0003 (1.0000)
 tau   4 fs: 1.0085 (1.0765)  1.0179 (1.0269)  0.9999 (1.0000)
 tau   8 fs: 0.2515 (0.3006)  1.0424 (1.0765)  1.0220 (1.0269)
 tau  16 fs: 0.0004 (0.0006)  0.2743 (0.3006)  1.0578 (1.0765)
 tau  32 fs: 0.0000 (0.0000)  0.0005 (0.0006)  0.2856 (0.3006)
 tau  64 fs: 0.0000 (0.0000)  0.0000 (0.0000)  0.0005 (0.0006)
 tau 512 fs: 0.0000 (0.0000)  0.0000 (0.0000)  0.0000 (0.0000)
Round-trip times, R = 4, 8, 16 nm: 4.60 9.20 18.39 fs
Largest size-formula deviation at 16 nm, listed tau: 0.0187 of bulk
Noise/(2kT) over dissipation, 16 nm, 4 fs: 1.0134
Expected with finite-duration correction: 1.0135
s-p gap at 16 nm, diagonalization: 47.98 meV
s-p gap at 16 nm, phase shifts: 47.56 meV
Pulse work, propagation/linear response: 0.99998
Proton energy: 500 eV
Proton speed: 3.095e+05 m/s
Proton speed / Fermi speed: 0.178
Electronic stopping gamma*v: 12.54 eV/nm
Velocity damping time M/gamma: 257.6 fs
Stopping with finite-speed kinetics: 12.42 eV/nm
ZBL nuclear stopping: 1.26 eV/nm
Friction change at 300 K, fixed chemical potential: -0.0006 %
Friction change, density -30 %: -11.5 %
Friction change, density +30 %: 8.3 %
Thomas-Fermi screening constant: 1.0063 1/a0
Friction change, Thomas-Fermi screening: 18.9 %
Maximum binary energy transfer, electron at Fermi speed: 7.21 eV
Round-trip time, R = 1 nm: 1.15 fs
Proton time over 0.3 nm: 0.97 fs
ALL CHECKS PASSED
```
